# Crossover time of Edwards–Wilkinson growth on a ring: a numerical check

```python
"""Edwards-Wilkinson growth on a ring: crossover time t_x = pi L^2/(288 nu).

dh/dt = nu h'' + eta, <eta eta'> = 2 D delta(x-x') delta(t-t'), flat start.
W2 = ensemble mean of the spatial variance about the instantaneous mean height.
t_x is where the early law D sqrt(2t/(pi nu)) meets the saturated D L/(12 nu).
The example is an atomic step edge: nu = mobility*stiffness/(kB T), D = mobility.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.linalg import expm
from scipy.optimize import brentq

modes = np.arange(1, 200001, dtype=float)


def mode_variance(t, L, nu, D, attach_length=None):
    """Sum over Fourier modes; optional slowing by terrace diffusion."""
    k = 2 * np.pi * modes / L
    rate = nu * k**2
    if attach_length is not None:
        rate = rate * k * attach_length / (1 + k * attach_length)
    return 2 / L * np.sum(D / (nu * k**2) * -np.expm1(-2 * rate * t))


def chain_variance(t, L, nu, D, ring=True, sites=120):
    """Propagate the covariance matrix of a finite-difference chain."""
    a = L / sites
    lap = -2 * np.eye(sites) + np.eye(sites, k=1) + np.eye(sites, k=-1)
    if ring:
        lap[0, -1] = lap[-1, 0] = 1
    else:
        lap[0, 0] = lap[-1, -1] = -1
    A = nu / a**2 * lap
    doublings = max(0, int(np.ceil(np.log2(4 * nu * t / a**2))))
    tau = t / 2**doublings
    noise = 2 * D / a * np.eye(sites)
    block = expm(tau * np.block([[-A, noise], [np.zeros_like(A), A.T]]))
    step = block[sites:, sites:].T
    cov = step @ block[:sites, sites:]
    for _ in range(doublings):
        cov = cov + step @ cov @ step.T
        step = step @ step
    return np.trace(cov) / sites - cov.sum() / sites**2


def early_quadrature(t, nu, D):
    """Infinite-line variance; beyond the cut the exponential is negligible."""
    cut = 6 / np.sqrt(nu * t)
    body = quad(lambda k: -np.expm1(-2 * nu * k * k * t) / k**2, 0, cut)[0]
    return D / (np.pi * nu) * (body + 1 / cut)


# ---- Tests in arbitrary units ----
L0, nu0, D0 = 3.0, 0.7, 1.9
tx0 = np.pi * L0**2 / (288 * nu0)
sat0 = D0 * L0 / (12 * nu0)
long_time = 2 * L0**2 / nu0
chain_sat = chain_variance(long_time, L0, nu0, D0)
assert abs(chain_sat / sat0 - 1) < 2e-4          # lattice error 1/sites^2
assert abs(mode_variance(long_time, L0, nu0, D0) / sat0 - 1) < 1e-5
for t in (0.01 * tx0, tx0):
    law = D0 * np.sqrt(2 * t / (np.pi * nu0))
    assert abs(early_quadrature(t, nu0, D0) / law - 1) < 1e-7
meeting = brentq(lambda t: early_quadrature(t, nu0, D0) - chain_sat,
                 0.1 * tx0, 10 * tx0)
assert abs(meeting / tx0 - 1) < 5e-4             # lattice error of chain_sat

# Full time dependence: chain against modes, modes against two-term law.
for s in (0.03, 0.3, 1.0, 3.0):
    chain = chain_variance(s * tx0, L0, nu0, D0)
    assert abs(chain / mode_variance(s * tx0, L0, nu0, D0) - 1) < 0.01
for s in (0.03, 0.3, 1.0):
    two_term = np.sqrt(s) - np.pi * s / 12
    assert abs(mode_variance(s * tx0, L0, nu0, D0) / sat0 - two_term) < 2e-5

# Slowest decay of the variance towards saturation.
gap = [sat0 - chain_variance(s * tx0, L0, nu0, D0) * sat0 / chain_sat
       for s in (4.0, 6.0)]
decay_ratio = 2.0 / np.log(gap[0] / gap[1])
assert abs(decay_ratio / (36 / np.pi**3) - 1) < 0.005

# Free ends: same leading early law, doubled saturation, fourfold time.
free_sat = chain_variance(long_time, L0, nu0, D0, ring=False)
assert abs(free_sat / (D0 * L0 / (6 * nu0)) - 1) < 2e-4
t = 0.03 * tx0
free_early = D0 * np.sqrt(2 * t / (np.pi * nu0)) - D0 * t / L0
assert abs(chain_variance(t, L0, nu0, D0, ring=False) / free_early - 1) < 0.01
free_meeting = brentq(lambda t: early_quadrature(t, nu0, D0) - free_sat,
                      0.1 * tx0, 20 * tx0)
assert abs(free_meeting / (np.pi * L0**2 / (72 * nu0)) - 1) < 5e-4

# Direct Langevin runs: sampling error about 1%, time-step bias about 1%.
rng = np.random.default_rng(7)
sites, runs = 32, 6000
a0 = L0 / sites
steps = int(np.ceil(tx0 / (0.05 * a0**2 / nu0)))
dt = tx0 / steps
h = np.zeros((runs, sites))
for _ in range(steps):
    curvature = (np.roll(h, 1, 1) + np.roll(h, -1, 1) - 2 * h) / a0**2
    h = h + dt * nu0 * curvature
    h += np.sqrt(2 * D0 * dt / a0) * rng.standard_normal(h.shape)
langevin_fraction = h.var(axis=1).mean() / sat0
exact_fraction = mode_variance(tx0, L0, nu0, D0) / sat0
assert abs(langevin_fraction / exact_fraction - 1) < 0.04

# Terrace diffusion u'' = k^2 u with finite attachment at the step.
for k, width, d in ((1.3, 8.0, 0.7), (1.3, 0.9, 0.0)):
    y = np.linspace(0, width, 80)
    sol = solve_bvp(lambda y, u: np.vstack([u[1], k**2 * u[0]]),
                    lambda p, q: np.array([p[0] - d * p[1] - 1, q[1]]),
                    y, np.vstack([np.exp(-k * y), -k * np.exp(-k * y)]),
                    tol=1e-7)
    th = np.tanh(k * width)
    assert sol.success
    assert abs(sol.sol(0)[1] / (-k * th / (1 + k * d * th)) - 1) < 1e-4

# ---- Example: step edge, rough values for Si(111) near 1173 K ----
T = 1173.0                     # K
stiffness = 0.3                # eV/nm
mobility = 5.0e4               # nm^3/s
L = 1000.0                     # nm
terrace = 500.0                # nm
flux = 0.02                    # layers/s, net of sublimation
spacing = 0.384                # nm, atomic spacing along the step
repulsion = 0.05               # eV nm, energy per length = repulsion/distance^2
activation = 1.5               # eV, assumed for the mobility
kB = constants.k / constants.e
kT = kB * T
D = mobility
nu = mobility * stiffness / kT
tx = np.pi * L**2 / (288 * nu)
sat = D * L / (12 * nu)
width_sat = np.sqrt(sat)
k1 = 2 * np.pi / L


def fraction(s, d=None):
    return mode_variance(s * tx, L, nu, D, d) / sat


s_early = brentq(lambda s: fraction(s) / np.sqrt(s) - 0.95, 0.005, 0.5)
s_late = brentq(lambda s: fraction(s) - 0.95, 1, 8)
assert abs(s_early / (0.6 / np.pi)**2 - 1) < 2e-3
s_late_formula = 36 / np.pi**3 * np.log(6 / (np.pi**2 * 0.05))
assert abs(s_late / s_late_formula - 1) < 2e-3

# Neglected effects for the example's own numbers.
speed = flux * terrace
atom_area = np.sqrt(3) / 4 * spacing**2   # two atoms per cell of the bilayer
instability = speed * k1 * np.tanh(k1 * terrace) - flux
relax = nu * k1**2
nonlinear = speed * width_sat / (2 * nu)
shot = speed * atom_area / (2 * D)
elastic = 12 * repulsion / terrace**4 / (stiffness * k1**2)
cut_mode = L / (2 * spacing)
cut_loss = np.sum(1 / modes[modes > cut_mode]**2) + 1 / modes[-1]
cut_loss *= 6 / np.pi**2
assert abs(cut_loss / (12 * spacing / (np.pi**2 * L)) - 1) < 0.01
segment = 10.0
k = 2 * np.pi * modes / L
diff2 = 2 / L * np.sum(D / (nu * k**2) * 2 * (1 - np.cos(k * segment)))
assert abs(diff2 / (D / nu * segment * (1 - segment / L)) - 1) < 1e-3
slope = np.sqrt(diff2) / segment
hot = T + 10
nu_hot = nu * T / hot * np.exp(activation / kB * (1 / T - 1 / hot))

print(f"Temperature: {T:.0f} K; kB T: {kT:.4f} eV")
print(f"Step stiffness: {stiffness:.2f} eV/nm")
print(f"Step mobility = D: {D:.3e} nm^3/s")
print(f"Ring length L: {L:.0f} nm")
print(f"Terrace width: {terrace:.0f} nm")
print(f"Net deposition rate: {flux:.3f} layers/s")
print(f"Smoothing coefficient nu: {nu:.4e} nm^2/s")
print(f"Ratio D/nu: {D / nu:.4f} nm")
print(f"Saturated variance: {sat:.3f} nm^2")
print(f"Saturated rms width: {width_sat:.3f} nm")
print(f"Crossover time t_x: {tx:.5f} s = {1e3 * tx:.2f} ms")
print(f"Numerical meeting time / formula: {meeting / tx0:.5f}")
for s in (0.01, 0.1, 1.0, 3.0):
    print(f"t/t_x = {s:.2f}: W2/W2sat = {fraction(s):.4f},"
          f" rms width = {np.sqrt(sat * fraction(s)):.3f} nm")
print(f"Langevin simulation, W2/W2sat at t_x: {langevin_fraction:.3f}")
print(f"Early law 5% of its value too high at t/t_x: {s_early:.4f}")
print(f"95% of saturated variance at t/t_x: {s_late:.3f}")
print(f"Slowest variance decay time / t_x, chain: {decay_ratio:.3f}")
print(f"Slowest variance decay time: {1e3 / (2 * relax):.2f} ms")
print(f"Free-end / ring crossover time: {free_meeting / meeting:.4f}")
print(f"Free-end crossover time: {1e3 * tx * free_meeting / meeting:.1f} ms")
for d in (5000.0, 100.0):
    print(f"Attachment length {d:.0f} nm: slowest-mode rate factor"
          f" {k1 * d / (1 + k1 * d):.3f}, W2/W2sat at t_x {fraction(1, d):.3f}")
print(f"Step speed: {speed:.1f} nm/s; advance during t_x: {speed * tx:.3f} nm")
print(f"Slowest-mode smoothing rate nu k1^2: {relax:.3f} 1/s")
print(f"Growth instability rate, instant attachment, straight neighbour: {instability:.4f} 1/s")
print(f"Instability (instant attachment) / smoothing (slow attachment), not a bound: {instability / relax:.2e}")
print(f"Nonlinear term / smoothing term, single wave only: {nonlinear:.2e}")
print(f"Shot noise / thermal noise strength: {shot:.2e}")
print(f"Assumed step repulsion coefficient: {repulsion:.3f} eV nm")
print(f"Elastic / stiffness restoring force: {elastic:.2e}")
print(f"Saturated width / terrace width: {width_sat / terrace:.4f}")
print(f"Atomic spacing: {spacing:.3f} nm")
print(f"Variance fraction beyond atomic cutoff: {cut_loss:.2e}")
print(f"Lattice time spacing^2/nu: {spacing**2 / nu:.2e} s")
print(f"Rms slope over {segment:.0f} nm: {slope:.3f}")
print(f"Assumed activation energy: {activation:.2f} eV")
print(f"Change of t_x for +10 K: {100 * (nu / nu_hot - 1):.1f} %")
print("all good")
```

It prints:

```
Temperature: 1173 K; kB T: 0.1011 eV
Step stiffness: 0.30 eV/nm
Step mobility = D: 5.000e+04 nm^3/s
Ring length L: 1000 nm
Terrace width: 500 nm
Net deposition rate: 0.020 layers/s
Smoothing coefficient nu: 1.4840e+05 nm^2/s
Ratio D/nu: 0.3369 nm
Saturated variance: 28.078 nm^2
Saturated rms width: 5.299 nm
Crossover time t_x: 0.07351 s = 73.51 ms
Numerical meeting time / formula: 0.99986
t/t_x = 0.01: W2/W2sat = 0.0974, rms width = 1.654 nm
t/t_x = 0.10: W2/W2sat = 0.2900, rms width = 2.854 nm
t/t_x = 1.00: W2/W2sat = 0.7382, rms width = 4.553 nm
t/t_x = 3.00: W2/W2sat = 0.9541, rms width = 5.176 nm
Langevin simulation, W2/W2sat at t_x: 0.746
Early law 5% of its value too high at t/t_x: 0.0365
95% of saturated variance at t/t_x: 2.901
Slowest variance decay time / t_x, chain: 1.161
Slowest variance decay time: 85.35 ms
Free-end / ring crossover time: 4.0000
Free-end crossover time: 294.0 ms
Attachment length 5000 nm: slowest-mode rate factor 0.969, W2/W2sat at t_x 0.731
Attachment length 100 nm: slowest-mode rate factor 0.386, W2/W2sat at t_x 0.541
Step speed: 10.0 nm/s; advance during t_x: 0.735 nm
Slowest-mode smoothing rate nu k1^2: 5.858 1/s
Growth instability rate, instant attachment, straight neighbour: 0.0426 1/s
Instability (instant attachment) / smoothing (slow attachment), not a bound: 7.27e-03
Nonlinear term / smoothing term, single wave only: 1.79e-04
Shot noise / thermal noise strength: 6.39e-06
Assumed step repulsion coefficient: 0.050 eV nm
Elastic / stiffness restoring force: 8.11e-07
Saturated width / terrace width: 0.0106
Atomic spacing: 0.384 nm
Variance fraction beyond atomic cutoff: 4.67e-04
Lattice time spacing^2/nu: 9.94e-07 s
Rms slope over 10 nm: 0.183
Assumed activation energy: 1.50 eV
Change of t_x for +10 K: -11.0 %
all good
```
